# Avrami exponents four and three in crystallizing amorphous hafnia films: test program

```python
# Result under test: crystals nucleate at random at constant rate I (per volume
# and time) and grow at constant speed G in a film of thickness h with inert
# faces. The Avrami exponent n = d ln(-ln(1-X)) / d ln t is 4 in the bulk and
# tends to 3 when G t >> h. X is the depth-averaged crystalline fraction.
# R = G t is the largest crystal radius; z is depth; a is distance to a face.
# Lengths are in nm, times in s.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma
from scipy.constants import k as k_boltzmann, e as e_charge

pi = np.pi
G = 1.0
I = 1.0e-5
H_THIN, H_THICK = 5.0, 1000.0
nodes, weights = np.polynomial.legendre.leggauss(300)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights


def plane_term(R, a):
    """G times the space-time measure per unit depth of a plane at distance a."""
    m = np.minimum(a, R)
    return pi * (R**3 / 3 - m**2 * R + 2 * m**3 / 3)


def side_term(R, a):
    """Integral over radius 0..R of the half-ball volume cut at distance a."""
    m = np.minimum(a, R)
    return pi * (m * R**3 / 3 - m**3 * R / 3 + m**4 / 6)


def half_ball(R, a):
    m = np.minimum(a, R)
    return pi * (R**2 * m - m**3 / 3)


def extended(t, z, h, rate=I, r0=0.0, n0=0.0, face_rate=0.0):
    """Expected number of events reaching depth z; r0: starting radius,
    n0: crystals per volume at t=0, face_rate: nucleation per face area."""
    R = r0 + G * t
    total = 0.0
    for a in (z, h - z):
        total = total + rate / G * (side_term(R, a) - side_term(r0, a))
        total = total + n0 * half_ball(R, a)
        total = total + face_rate / G * plane_term(R, a)
    return total


def fraction(t, h, **opt):
    return -np.sum(weights * np.expm1(-extended(t, h * nodes, h, **opt)))


def mean_extended(t, h):
    return np.sum(weights * extended(t, h * nodes, h))


def log_slope(func, t, d=1e-3):
    return np.log(func(t * np.exp(d)) / func(t * np.exp(-d))) / (2 * d)


def exponent(t, h, clock=lambda s: s, **opt):
    return log_slope(lambda s: -np.log1p(-fraction(clock(s), h, **opt)), t)


def time_at(X, h, **opt):
    return brentq(lambda t: fraction(t, h, **opt) - X, 1e-3, 500.0)


def grain_density(h):
    """Final crystals per volume: nucleation only in amorphous material."""
    t_end = 4 * time_at(0.5, h)
    return I * quad(lambda t: 1 - fraction(t, h), 0, t_end, limit=200)[0]


# --- Test: extended volume from integration over nucleus positions ----------
def plane_direct(R, u):
    if R <= u:
        return 0.0
    edge = np.sqrt(R * R - u * u)
    return quad(lambda p: 2 * pi * p * (R - np.sqrt(p * p + u * u)), 0, edge)[0]


def extended_direct(t, z, h, q=1.0):
    """q: growth speed normal to the film divided by in-plane speed."""
    R = G * t
    below = quad(lambda u: plane_direct(R, u / q), 0, min(z, q * R))[0]
    above = quad(lambda u: plane_direct(R, u / q), 0, min(h - z, q * R))[0]
    return I / G * (below + above)


for t, z, h in ((1.0, 2.0, 5.0), (3.0, 1.2, 5.0), (12.0, 1.2, 5.0)):
    assert np.isclose(extended_direct(t, z, h), extended(t, z, h), rtol=1e-6)
    q = 0.5
    mapped = extended(t, z / q, h / q, rate=I * q)
    assert np.isclose(extended_direct(t, z, h, q), mapped, rtol=1e-6)
    assert np.isclose(plane_direct(G * t, z), plane_term(G * t, z), atol=1e-7)
    step = 1e-4
    change = side_term(G * t + step, z) - side_term(G * t - step, z)
    assert np.isclose(change / (2 * step), half_ball(G * t, z), rtol=1e-6)
bulk_direct = I * quad(lambda s: 4 * pi / 3 * (G * (7.0 - s))**3, 0, 7.0)[0]
assert np.isclose(bulk_direct, pi * I * G**3 * 7.0**4 / 3, rtol=1e-10)
assert np.isclose(extended(7.0, 500.0, 1000.0), bulk_direct, rtol=1e-10)


# --- Test: depth averages and their exponents -------------------------------
def mean_formula(R, h):
    if R <= h:
        return pi * I * R**4 / (3 * G) * (1 - 3 * R / (10 * h))
    x = h / R
    return pi * I * h * R**3 / (3 * G) * (1 - x**2 / 2 + x**3 / 5)


def mean_exponent_formula(R, h):
    if R <= h:
        y = R / h
        return (4 - 1.5 * y) / (1 - 0.3 * y)
    x = h / R
    return (3 - x**2 / 2) / (1 - x**2 / 2 + x**3 / 5)


def mean_slope(ratio, h=5.0):
    return log_slope(lambda s: mean_extended(s, h), ratio * h / G)


for ratio in (0.1, 0.5, 1.0, 2.0, 10.0):
    R = ratio * 5.0
    assert np.isclose(mean_extended(R / G, 5.0), mean_formula(R, 5.0), rtol=1e-6)
    assert abs(mean_slope(ratio) - mean_exponent_formula(R, 5.0)) < 1e-4
assert abs(mean_slope(1.0) - 25 / 7) < 1e-4
assert abs(mean_slope(10.0) - 3 - 0.1**2) < 0.1**3
assert abs(mean_slope(0.1) - 4 + 0.3 * 0.1) < 0.2 * 0.1**2


# --- Test: simulation with nuclei rejected inside crystallized material -----
rng = np.random.default_rng(12345)


def distance(p, c, side):
    """Distances between points p and centres c, periodic in the film plane."""
    d2 = (p[:, None, 2] - c[None, :, 2])**2
    for axis in (0, 1):
        d = np.abs(p[:, None, axis] - c[None, :, axis])
        d2 += np.minimum(d, side - d)**2
    return np.sqrt(d2)


def simulate(h, side, runs, n_points, times, t_max):
    box = np.array([side, side, h])
    fractions, counts = [], []
    for run in range(runs):
        n_try = rng.poisson(I * side * side * h * t_max)
        birth = np.sort(rng.random(n_try) * t_max)
        centre = rng.random((n_try, 3)) * box
        kept = np.empty((n_try, 3))
        kept_birth = np.empty(n_try)
        n = 0
        for b, c in zip(birth, centre):
            d = distance(c[None, :], kept[:n], side)[0]
            if not np.any(kept_birth[:n] + d / G < b):
                kept[n], kept_birth[n] = c, b
                n += 1
        p = rng.random((n_points, 3)) * box
        arrival = (kept_birth[:n] + distance(p, kept[:n], side) / G).min(axis=1)
        if run == 0:
            every = (birth + distance(p[:500], centre, side) / G).min(axis=1)
            assert np.max(np.abs(every - arrival[:500])) < 1e-9
        fractions.append([np.mean(arrival <= t) for t in times])
        counts.append(n / (side * side * h))
    return np.mean(fractions, axis=0), np.mean(counts)


sim_rows = []
for h, side, runs, n_points in ((H_THIN, 400.0, 80, 2000),
                                (20.0, 200.0, 80, 2000),
                                (H_THICK, 100.0, 12, 3000)):
    t_half = time_at(0.5, h)
    times = t_half * np.array([0.6, 0.8, 1.0, 1.2, 1.4])
    X_sim, density_sim = simulate(h, side, runs, n_points, times, 2.2 * t_half)
    X_law = np.array([fraction(t, h) for t in times])
    # tolerances are four to five standard errors of the finite sample
    assert np.max(np.abs(X_sim - X_law)) < 0.02
    Y_sim, Y_law = -np.log(1 - X_sim), -np.log(1 - X_law)
    span = np.log(times[-1] / times[0])
    n_sim = np.log(Y_sim[-1] / Y_sim[0]) / span
    n_law = np.log(Y_law[-1] / Y_law[0]) / span
    assert abs(n_sim - n_law) < 0.15
    assert abs(density_sim / grain_density(h) - 1) < 0.04
    sim_rows.append((h, n_sim, n_law))

# --- Test: limiting half-times and grain densities --------------------------
thin_half = (3 * np.log(2) / (pi * I * H_THIN * G**2))**(1 / 3)
thick_half = (3 * np.log(2) / (pi * I * G**3))**(1 / 4)
thin_grains = I * gamma(4 / 3) * (3 / (pi * I * H_THIN * G**2))**(1 / 3)
thick_grains = I * gamma(5 / 4) * (3 / (pi * I * G**3))**(1 / 4)
assert abs(thin_half / time_at(0.5, H_THIN) - 1) < 0.02
assert abs(thick_half / time_at(0.5, H_THICK) - 1) < 0.01
assert abs(thin_grains / grain_density(H_THIN) - 1) < 0.03
assert abs(thick_grains / grain_density(H_THICK) - 1) < 0.02
assert abs(exponent(time_at(0.5, H_THIN), H_THIN) - 3) < 0.1
assert abs(exponent(time_at(0.5, H_THICK), H_THICK) - 4) < 0.1

# --- Worked example ---------------------------------------------------------
length = (G / I)**0.25
print(f"growth speed G = {G:.1f} nm/s; nucleation rate I = {I:.1e} nm^-3 s^-1")
print(f"length (G/I)^(1/4) = {length:.2f} nm")
print(f"exponent of mean extended volume at Gt=h: {mean_slope(1.0):.4f}")
print(f"same at Gt=3h: {mean_slope(3.0):.4f}; at Gt=10h: {mean_slope(10.0):.4f}")
for h, limit in ((H_THIN, thin_half), (H_THICK, thick_half)):
    t_half = time_at(0.5, h)
    t10, t90 = time_at(0.1, h), time_at(0.9, h)
    grid = np.geomspace(t10, t90, 30)
    Y = [-np.log1p(-fraction(t, h)) for t in grid]
    fit = np.polyfit(np.log(grid), np.log(Y), 1)[0]
    mean_half = mean_extended(t_half, h)
    assert mean_half >= np.log(2) - 1e-9
    print(f"film {h:.0f} nm: mean extended volume at Gt=h: "
          f"{mean_extended(h / G, h):.3e}")
    print(f"  half-time {t_half:.2f} s; limiting formula {limit:.2f} s")
    print(f"  10% at {t10:.2f} s; 90% at {t90:.2f} s; fitted n = {fit:.3f}")
    print(f"  mean extended volume at half-time {mean_half:.5f}; "
          f"-ln(1-X) = {-np.log1p(-fraction(t_half, h)):.5f}")
    print(f"  local n at X=0.99: {exponent(time_at(0.99, h), h):.3f}")
    print(f"  grains per volume {grain_density(h):.3e} nm^-3")
t_early = 0.1 * H_THIN / G
print(f"5 nm film at {t_early:.1f} s: n = {exponent(t_early, H_THIN):.3f}, "
      f"X = {fraction(t_early, H_THIN):.2e}")
print("thickness (nm), half-time (s), Gt/h at half-time, local n there:")
for h in (5.0, 10.0, 20.0, 50.0, 100.0, 1000.0):
    th = time_at(0.5, h)
    print(f"  {h:6.0f} {th:7.2f} {G * th / h:8.4f} {exponent(th, h):7.3f}")
print("simulated and predicted n between 0.6 and 1.4 half-times:")
for h, n_sim, n_law in sim_rows:
    print(f"  {h:.0f} nm: {n_sim:.3f} and {n_law:.3f}")
area_density = grain_density(H_THIN) * H_THIN
print(f"5 nm film: {area_density * 1e6:.0f} grains/um2, equal-area diameter "
      f"{2 / np.sqrt(pi * area_density):.1f} nm")
print(f"  grains centred in a 100 nm x 100 nm cell: {area_density * 1e4:.1f}")

# --- Size of neglected effects ----------------------------------------------
T_anneal, E_act, drift = 723.0, 2.5, 1.0   # K, eV, K per half-time (rough)
b = E_act * e_charge * drift / (k_boltzmann * T_anneal**2)
r_start, early_share, delay = 1.0, 0.1, 1.0
face = I * H_THIN / 2
heat_eV, cell_volume = 0.3, 0.035          # per formula unit, eV and nm^3
modulus, strain = 300.0, 0.017             # GPa, linear mismatch (rough)
wafer_mm, heat_capacity = 0.7, 2.0e6       # mm, J/(m^3 K) (rough)
heat_density = heat_eV / cell_volume * e_charge * 1e27   # J/m^3
print("neglected effects, local n at half crystallization:")
for h in (H_THIN, H_THICK):
    th = time_at(0.5, h)

    def shifted(**opt):
        return exponent(time_at(0.5, h, **opt), h, **opt)

    n_late = exponent(th + delay, h, clock=lambda s: s - delay)
    n_drift = exponent(th / b * np.log1p(b), h,
                       clock=lambda s: th / b * np.expm1(b * s / th))
    h_map, rate_map = 2 * h, I / 2
    t_map = time_at(0.5, h_map, rate=rate_map)
    warm = heat_density * h * 1e-9 / (heat_capacity * wafer_mm * 1e-3)
    print(f" {h:.0f} nm: model {exponent(th, h):.3f}; "
          f"nucleus radius {r_start:.0f} nm {shifted(r0=r_start):.3f}")
    print(f"  initial crystals, {early_share:.0%} of final density: "
          f"{shifted(n0=early_share * grain_density(h)):.3f}")
    print(f"  face nucleation {face:.1e} nm^-2 s^-1: "
          f"{shifted(face_rate=face):.3f}, "
          f"half-time {time_at(0.5, h, face_rate=face):.2f} s")
    print(f"  normal growth half as fast: "
          f"{exponent(t_map, h_map, rate=rate_map):.3f}")
    print(f"  clock started {delay:.0f} s early: {n_late:.3f}; "
          f"{drift:.0f} K upward drift: {n_drift:.3f}")
    print(f"  wafer warming by released heat, no losses: {warm:.4f} K")
share = modulus * 1e9 * strain**2 / heat_density
print(f"rough inputs: {T_anneal:.0f} K, activation {E_act:.1f} eV, "
      f"heat {heat_eV:.1f} eV per {cell_volume:.3f} nm^3")
print(f"  modulus {modulus:.0f} GPa, strain {strain:.3f}, wafer "
      f"{wafer_mm:.1f} mm, {heat_capacity:.1e} J/(m^3 K)")
print(f"strain energy / released heat: {share:.3f}")
print("all assertions hold")
```

Running it gives:

```
growth speed G = 1.0 nm/s; nucleation rate I = 1.0e-05 nm^-3 s^-1
length (G/I)^(1/4) = 17.78 nm
exponent of mean extended volume at Gt=h: 3.5714
same at Gt=3h: 3.0934; at Gt=10h: 3.0094
film 5 nm: mean extended volume at Gt=h: 4.581e-03
  half-time 23.82 s; limiting formula 23.66 s
  10% at 12.90 s; 90% at 35.41 s; fitted n = 3.053
  mean extended volume at half-time 0.69317; -ln(1-X) = 0.69315
  local n at X=0.99: 3.012
  grains per volume 2.405e-04 nm^-3
film 1000 nm: mean extended volume at Gt=h: 7.330e+06
  half-time 16.06 s; limiting formula 16.04 s
  10% at 10.02 s; 90% at 21.71 s; fitted n = 3.992
  mean extended volume at half-time 0.69353; -ln(1-X) = 0.69315
  local n at X=0.99: 3.912
  grains per volume 1.596e-04 nm^-3
5 nm film at 0.5 s: n = 3.969, X = 6.35e-07
thickness (nm), half-time (s), Gt/h at half-time, local n there:
       5   23.82   4.7635   3.039
      10   19.49   1.9485   3.204
      20   17.33   0.8666   3.630
      50   16.50   0.3300   3.846
     100   16.26   0.1626   3.922
    1000   16.06   0.0161   3.992
simulated and predicted n between 0.6 and 1.4 half-times:
  5 nm: 3.027 and 3.051
  20 nm: 3.669 and 3.654
  1000 nm: 3.982 and 3.991
5 nm film: 1203 grains/um2, equal-area diameter 32.5 nm
  grains centred in a 100 nm x 100 nm cell: 12.0
neglected effects, local n at half crystallization:
 5 nm: model 3.039; nucleus radius 1 nm 2.912
  initial crystals, 10% of final density: 2.787
  face nucleation 2.5e-05 nm^-2 s^-1: 3.088, half-time 19.07 s
  normal growth half as fast: 3.138
  clock started 1 s early: 3.167; 1 K upward drift: 3.122
  wafer warming by released heat, no losses: 0.0049 K
 1000 nm: model 3.992; nucleus radius 1 nm 3.744
  initial crystals, 10% of final density: 3.690
  face nucleation 2.5e-05 nm^-2 s^-1: 3.994, half-time 16.05 s
  normal growth half as fast: 3.995
  clock started 1 s early: 4.241; 1 K upward drift: 4.101
  wafer warming by released heat, no losses: 0.9809 K
rough inputs: 723 K, activation 2.5 eV, heat 0.3 eV per 0.035 nm^3
  modulus 300 GPa, strain 0.017, wafer 0.7 mm, 2.0e+06 J/(m^3 K)
strain energy / released heat: 0.063
all assertions hold
```
